# Two-term Boltzmann solver on a phonon-commensurate energy grid: a numerical check

```python
"""
Result under test: the steady two-term Boltzmann equation for electrons in a
uniform field, on energy cells of width h = (optical phonon energy)/integer,
is a Markov chain that conserves particles, obeys detailed balance at zero
field and then has the lattice Maxwellian as its only stationary state,
provided acoustic phonons exchange some energy with the electrons.

Symbols: E energy (eV), F field (V/cm; force in eV/cm), f isotropic part of the
distribution, dos = states per valley, spin, eV and cm^3, alpha = Kane
nonparabolicity, u = sound speed, kT = lattice thermal energy.
Lengths are in cm, times in s, masses in eV s^2/cm^2.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, cumulative_trapezoid
from scipy.linalg import expm

q = sc.e
hbar = sc.hbar / q
T = 300.0
kT = sc.k * T / q
m0 = sc.m_e / q * 1e-4
# rough silicon-like parameters
ml, mt = 0.98, 0.19
md = (ml * mt**2) ** (1 / 3)
mc = 3 / (1 / ml + 2 / mt)
m = md * m0
alpha = 0.5
hw = 0.060
coupling = 1.2e9          # effective optical coupling, eV/cm
xi = 9.0                  # acoustic deformation potential, eV
u = 9.0e5
rho_g = 2.33
rho = rho_g * 1e-3 / q * 1e-4
valleys = 6
nq = 1 / np.expm1(hw / kT)
c_ac = 2 * np.pi * xi**2 * kT / (hbar * rho * u**2)
c_op = np.pi * coupling**2 * hbar / (rho * hw)


def gamma(E):
    return E * (1 + alpha * E)


def k_cubed(E):
    return (2 * m * gamma(E)) ** 1.5 / hbar**3


def dos(E):
    E = np.maximum(E, 0.0)
    return m * np.sqrt(2 * m * gamma(E)) * (1 + 2 * alpha * E) / (
        2 * np.pi**2 * hbar**3)


def speed(E):
    return np.sqrt(2 * gamma(E) / m) / (1 + 2 * alpha * E)


def total_rate(E, ac_scale=1.0):
    return (ac_scale * c_ac * dos(E) + c_op * nq * dos(E + hw)
            + c_op * (nq + 1) * dos(E - hw))


def build(F, ratio=24, quanta=40, ac_scale=1.0, exchange=True):
    """Transition rates W[i, j] from cell i to cell j."""
    h = hw / ratio
    jump = int(round(ratio))
    n = jump * quanta
    edge = h * np.arange(n + 1)
    G = np.diff(k_cubed(edge)) / (6 * np.pi**2 * h)
    e = edge[1:-1]
    k_field = dos(e) * (F * speed(e)) ** 2 / (3 * total_rate(e, ac_scale))
    k_ac = (float(exchange) * ac_scale * c_ac * dos(e) ** 2
            * 2 * m * gamma(e) * u**2)
    K = k_field + k_ac
    x = h / kT * np.divide(k_ac, K, out=np.zeros_like(K), where=K > 0)
    bern = np.divide(x, np.expm1(x), out=np.ones_like(x), where=x > 0)
    W = np.zeros((n, n))
    i = np.arange(n - 1)
    W[i, i + 1] = K * bern / (h**2 * G[:-1])
    W[i + 1, i] = K * bern * np.exp(x) / (h**2 * G[1:])
    i = np.arange(n - jump)
    W[i, i + jump] += c_op * nq * G[i + jump]
    W[i + jump, i] += c_op * (nq + 1) * G[i]
    return dict(W=W, h=h, jump=jump, n=n, G=G, edge=edge, F=F, k_ac=k_ac,
                k_field=k_field, centre=edge[:-1] + h / 2)


def stationary(W, band):
    """Subtraction-free elimination of states from the top downwards."""
    A = W.copy()
    n = len(A)
    for s in range(n - 1, 0, -1):
        lo = max(0, s - band)
        A[lo:s, s] /= A[s, lo:s].sum()
        A[lo:s, lo:s] += np.outer(A[lo:s, s], A[s, lo:s])
    pop = np.zeros(n)
    pop[0] = 1.0
    for s in range(1, n):
        lo = max(0, s - band)
        pop[s] = pop[lo:s] @ A[lo:s, s]
    return pop / pop.sum()


def solve(F, **options):
    r = build(F, **options)
    r["pop"] = stationary(r["W"], r["jump"])
    r["f"] = r["pop"] / (r["G"] * r["h"])
    r["E"] = r["pop"] @ r["centre"]
    if F > 0:
        r["v"] = -np.sum(r["k_field"] * np.diff(r["f"])) / F
    return r


def monte_carlo(F, ac_scale, cap, particles, steps, warm, seed, tail):
    """Trajectories with constant total event rate; no Legendre expansion."""
    rng = np.random.default_rng(seed)
    top = total_rate(cap, ac_scale)
    c = rng.uniform(-1, 1, particles)
    g0 = gamma(0.3)
    kz, kp2 = np.sqrt(g0) * c, g0 * (1 - c * c)
    sum_e, sum_v = np.zeros(particles), np.zeros(particles)
    above, highest = 0, 0.0
    for step in range(steps):
        kz = kz + F / np.sqrt(2 * m) * rng.exponential(1 / top, particles)
        gam = kz * kz + kp2
        E = 2 * gam / (1 + np.sqrt(1 + 4 * alpha * gam))
        highest = max(highest, E.max())
        if step >= warm:
            sum_e += E
            sum_v += kz * np.sqrt(2 / m) / (1 + 2 * alpha * E)
            above += np.count_nonzero(E > tail)
        r = rng.random(particles) * top
        r1 = ac_scale * c_ac * dos(E)
        r2 = r1 + c_op * nq * dos(E + hw)
        r3 = r2 + c_op * (nq + 1) * dos(E - hw)
        new = E + hw * ((r >= r1) & (r < r2)) - hw * ((r >= r2) & (r < r3))
        gn = gamma(new)
        c = rng.uniform(-1, 1, particles)
        hit = r < r3
        kz = np.where(hit, np.sqrt(np.maximum(gn, 0)) * c, kz)
        kp2 = np.where(hit, gn * (1 - c * c), kp2)
    assert highest < cap
    count = steps - warm
    root = np.sqrt(particles)
    return (sum_e.mean() / count, sum_v.mean() / count,
            above / (count * particles),
            sum_e.std() / count / root, sum_v.std() / count / root)


# density of states against the number of k states in a thin shell
d = 1e-5
shell = (k_cubed(0.4 + d) - k_cubed(0.4 - d)) / (6 * np.pi**2 * 2 * d)
assert abs(shell / dos(0.4) - 1) < 1e-6

# acoustic energy exchange: golden-rule integrals with finite phonon energy,
# parabolic band, against the quasi-elastic drift and diffusion in energy
E_test = 0.1
k = np.sqrt(2 * m * E_test) / hbar
ks = m * u / hbar
pref = xi**2 * m / (4 * np.pi * rho * u * hbar**2 * k)


def phonon_moment(power):
    def absorb(y):
        Q = y * k
        return Q**2 * (hbar * u * Q) ** power / np.expm1(hbar * u * Q / kT)

    def emit(y):
        Q = y * k
        return Q**2 * (-hbar * u * Q) ** power / -np.expm1(-hbar * u * Q / kT)
    up = quad(absorb, 1e-9, 2 + 2 * ks / k)[0]
    down = quad(emit, 1e-9, 2 - 2 * ks / k)[0]
    return pref * k * (up + down)


gam_ac = c_ac * m * k / (2 * np.pi**2 * hbar**2)
diff_E = (hbar * u * k) ** 2 * gam_ac
drift_E = diff_E * (2 / E_test - 1 / kT)
ac_numbers = (phonon_moment(0), phonon_moment(1), phonon_moment(2) / 2)
for got, want in zip(ac_numbers, (gam_ac, drift_E, diff_E)):
    # remaining terms are of order (phonon energy/kT)^2/12, about one per cent
    assert abs(got / want - 1) < 0.04

# zero field: Maxwellian in every cell, and pairwise balance
eq = solve(0.0)
ratio_eq = eq["f"] * np.exp(eq["centre"] / kT)
max_dev = np.max(np.abs(ratio_eq / ratio_eq[0] - 1))
assert max_dev < 1e-9
flow = eq["pop"][:, None] * eq["W"]
pairs = flow > 0
pair_dev = np.max(np.abs(flow.T[pairs] / flow[pairs] - 1))
assert pair_dev < 1e-9


# number of independent zero-field stationary states
def null_count(exchange):
    W = build(0.0, ratio=6, quanta=20, exchange=exchange)["W"]
    S = np.sqrt(W * W.T) - np.diag(W.sum(1))
    lam = np.abs(np.linalg.eigvalsh(S))
    return int(np.sum(lam < 1e-9 * lam.max()))


null_without, null_with = null_count(False), null_count(True)
assert (null_without, null_with) == (6, 1)

# weak-field limit without acoustic energy exchange: periodic factor p
weak = solve(1.0, ratio=48, exchange=False)
s = np.linspace(0, hw, 4001)
A = np.zeros_like(s)
for rung in range(40):
    e = s + rung * hw
    A += dos(e) * speed(e) ** 2 / total_rate(e) * np.exp(-e / kT)
I = cumulative_trapezoid(np.exp(-s / kT) / A, s, initial=0)
p = np.exp(s / kT) * (1 - (1 - np.exp(-hw / kT)) * I / I[-1])
cells = slice(0, 3 * 48)
p_num = weak["f"][cells] * np.exp(weak["centre"][cells] / kT)
p_ref = np.interp(weak["centre"][cells] % hw, s, p)
p_num *= p_ref.sum() / p_num.sum()
p_dev = np.max(np.abs(p_num / p_ref - 1))
assert p_dev < 0.02
p_swing = p.max() / p.min()
assert p_swing > 1.05

# an incommensurate grid with a rounded phonon jump
bad = solve(0.0, ratio=10.4)
bad_T = 80 * bad["h"] / np.log(bad["f"][20] / bad["f"][100]) * q / sc.k
bad_T_expected = T * 10 / 10.4
assert abs(bad_T / bad_T_expected - 1) < 0.01

# low-field mobility from the chain and from a thermal average
low = solve(10.0)
mu = low["v"] / 10.0
top = quad(lambda e: dos(e) * speed(e) ** 2 / total_rate(e)
           * np.exp(-e / kT), 0, 1.0, points=[hw], limit=200)[0]
bottom = quad(lambda e: dos(e) * np.exp(-e / kT), 0, 1.0, limit=200)[0]
mu_quad = top / bottom / (3 * kT)
assert abs(mu / mu_quad - 1) < 5e-3
mu_ladder = weak["v"] / 1.0
F_cross = (np.sqrt(3 * total_rate(kT) * c_ac * dos(kT) * 2 * m * gamma(kT))
           * u / speed(kT))

# time evolution conserves particles and reaches the eliminated solution
small = solve(1e5, ratio=6, quanta=20)
gen = small["W"] - np.diag(small["W"].sum(1))
start = np.zeros(small["n"])
start[3] = 1.0
early = start @ expm(gen * 1e-13)
late = start @ expm(gen * 5e-11)
number_error = abs(early.sum() - 1)
assert number_error < 1e-9 and early.min() > -1e-12
assert np.max(np.abs(late - small["pop"])) < 1e-6

# main case: flux identity and energy balance
F_main = 1e5
main = solve(F_main)
W, pop, N, n = main["W"], main["pop"], main["jump"], main["n"]
i = np.arange(n - 1)
J = np.concatenate([[0], pop[i] * W[i, i + 1] - pop[i + 1] * W[i + 1, i]])
i = np.arange(n - N)
emission = np.sum(pop[i + N] * W[i + N, i])
absorption = np.sum(pop[i] * W[i, i + N])
net = emission - absorption
ladder = J.reshape(-1, N).sum(0)
assert np.max(np.abs(ladder / net - 1)) < 1e-8
f = main["f"]
power = F_main * main["v"]
loss_op = hw * net
loss_ac = np.sum(main["k_ac"] * (np.diff(f)
                 + main["h"] * (f[1:] + f[:-1]) / (2 * kT)))
assert abs((loss_op + loss_ac) / power - 1) < 1e-3

# grid refinement
coarse, fine = solve(F_main, ratio=12), solve(F_main, ratio=48)
assert abs(fine["E"] - main["E"]) < abs(main["E"] - coarse["E"])
assert abs(fine["E"] / main["E"] - 1) < 2e-3

# trajectories: strong elastic scattering, where two terms should suffice
strong = solve(2e5, ac_scale=20.0, exchange=False)
mc_s = monte_carlo(2e5, 20.0, 1.6, 5000, 4000, 1500, 1, 0.8)
# allowance: statistical error plus the neglected second harmonic
assert abs(strong["E"] / mc_s[0] - 1) < 0.04
assert abs(strong["v"] / mc_s[1] - 1) < 0.04
# trajectories for the main case: size of the truncation error
elastic = solve(F_main, exchange=False)
mc_m = monte_carlo(F_main, 1.0, 2.0, 5000, 3000, 800, 2, 0.8)
tail_two = elastic["pop"][elastic["centre"] > 0.8].sum()
assert abs(elastic["E"] / mc_m[0] - 1) < 0.15
assert abs(elastic["v"] / mc_m[1] - 1) < 0.15

# other neglected effects
stretch = np.sqrt(md / mc)
aniso = solve(F_main * stretch)
density = 1e18
occ0 = density * eq["f"][0] / (2 * valleys)
occF = density * f[0] / (2 * valleys)
ion = 1e11 * np.maximum(main["centre"] - 1.1, 0) ** 4.6
ion_rate = pop @ ion
ion_share = pop @ (ion * main["centre"]) / power
length = (main["E"] - eq["E"]) / F_main * 1e7

print(f"T = {T:.0f} K, kT = {kT*1e3:.3f} meV, phonon {hw*1e3:.0f} meV, n = {nq:.4f}")
print(f"masses/m0: ml {ml}, mt {mt}, density {md:.4f}, conductivity {mc:.4f}")
print(f"alpha = {alpha} 1/eV, optical coupling = {coupling:.1e} eV/cm")
print(f"acoustic potential {xi} eV, u = {u:.1e} cm/s, density {rho_g} g/cm3")
print(f"grid: h = {main['h']*1e3:.2f} meV, N = {N}, cells = {n}, top = {main['edge'][-1]:.2f} eV")
print(f"acoustic test at {E_test} eV, golden rule / quasi-elastic:")
print(f"  rate {ac_numbers[0]:.3e} / {gam_ac:.3e} 1/s")
print(f"  energy drift {ac_numbers[1]:.3e} / {drift_E:.3e} eV/s")
print(f"  energy diffusion {ac_numbers[2]:.3e} / {diff_E:.3e} eV2/s")
print(f"zero field: largest relative error of Maxwellian {max_dev:.1e}")
print(f"zero field: largest relative pair imbalance {pair_dev:.1e}")
print(f"zero-field mean energy = {eq['E']*1e3:.2f} meV")
print(f"null vectors, N = 6: elastic acoustic {null_without}, inelastic {null_with}")
print(f"weak-field ladder factor: max/min = {p_swing:.3f}, chain-formula error {p_dev:.1e}")
print(f"rounded jump 10 for ratio 10.4: tail T = {bad_T:.2f} K, expected {bad_T_expected:.2f} K")
print(f"low-field mobility: chain {mu:.1f}, thermal average {mu_quad:.1f} cm2/Vs")
print(f"mobility without acoustic energy exchange = {mu_ladder:.1f} cm2/Vs")
print(f"field diffusion equals acoustic diffusion at E = kT: F = {F_cross:.0f} V/cm")
print(f"time evolution: particle number error after 0.1 ps = {number_error:.1e}")
print("field kV/cm | mean energy eV | drift velocity 1e7 cm/s | fraction above 1 eV")
for F in (1e3, 1e4, 3e4, 1e5, 2e5):
    r = solve(F)
    print(f"  {F/1e3:5.0f} | {r['E']:.4f} | {r['v']/1e7:.4f} | {r['pop'][r['centre'] > 1].sum():.2e}")
print("Main case: 100 kV/cm = 0.1 MV/cm")
print(f"mean energy, N = 12, 24, 48: {coarse['E']:.5f}, {main['E']:.5f}, {fine['E']:.5f} eV")
print(f"optical emission {emission:.3e}, absorption {absorption:.3e} 1/s")
print(f"ladder flux sum: min {ladder.min():.5e}, max {ladder.max():.5e} 1/s")
print(f"field power {power:.4e}, optical loss {loss_op:.4e}, acoustic loss {loss_ac:.3e} eV/s")
print("Strong elastic test (acoustic x20, 200 kV/cm), two-term / trajectories:")
print(f"  energy {strong['E']:.4f} / {mc_s[0]:.4f} +- {mc_s[3]:.4f} eV")
print(f"  velocity {strong['v']/1e7:.4f} / {mc_s[1]/1e7:.4f} +- {mc_s[4]/1e7:.4f} 1e7 cm/s")
print("Main case, elastic acoustic, two-term / trajectories:")
print(f"  energy {elastic['E']:.4f} / {mc_m[0]:.4f} +- {mc_m[3]:.4f} eV")
print(f"  velocity {elastic['v']/1e7:.4f} / {mc_m[1]/1e7:.4f} +- {mc_m[4]/1e7:.4f} 1e7 cm/s")
print(f"  fraction above 0.8 eV {tail_two:.3e} / {mc_m[2]:.3e}")
print(f"anisotropic mass, field along <111>, acoustic energy exchange held fixed: energy {aniso['E']:.4f} eV, velocity {aniso['v']*stretch/1e7:.4f} 1e7 cm/s")
print(f"lowest-cell occupation at 1e18 cm^-3: {occ0:.4f} (zero field), {occF:.5f} (main)")
print(f"impact ionization from the two-term tail (not an estimate for real silicon): mean rate {ion_rate:.2e} 1/s, power share {ion_share:.1e}")
print(f"collision broadening hbar x rate at mean energy = {hbar*total_rate(main['E'])*1e3:.1f} meV")
print(f"energy relaxation length = {length:.1f} nm")
print("all good")
```

Printed output:

```
T = 300 K, kT = 25.852 meV, phonon 60 meV, n = 0.1089
masses/m0: ml 0.98, mt 0.19, density 0.3283, conductivity 0.2598
alpha = 0.5 1/eV, optical coupling = 1.2e+09 eV/cm
acoustic potential 9.0 eV, u = 9.0e+05 cm/s, density 2.33 g/cm3
grid: h = 2.50 meV, N = 24, cells = 960, top = 2.40 eV
acoustic test at 0.1 eV, golden rule / quasi-elastic:
  rate 3.426e+12 / 3.438e+12 1/s
  energy drift -1.928e+09 / -1.942e+09 eV/s
  energy diffusion 1.030e+08 / 1.039e+08 eV2/s
zero field: largest relative error of Maxwellian 1.9e-14
zero field: largest relative pair imbalance 2.9e-15
zero-field mean energy = 39.98 meV
null vectors, N = 6: elastic acoustic 6, inelastic 1
weak-field ladder factor: max/min = 1.196, chain-formula error 1.5e-03
rounded jump 10 for ratio 10.4: tail T = 288.96 K, expected 288.46 K
low-field mobility: chain 1257.7, thermal average 1256.1 cm2/Vs
mobility without acoustic energy exchange = 1237.0 cm2/Vs
field diffusion equals acoustic diffusion at E = kT: F = 644 V/cm
time evolution: particle number error after 0.1 ps = 4.7e-14
field kV/cm | mean energy eV | drift velocity 1e7 cm/s | fraction above 1 eV
      1 | 0.0412 | 0.1211 | 2.85e-16
     10 | 0.0631 | 0.6845 | 6.46e-15
     30 | 0.1236 | 0.9496 | 2.45e-10
    100 | 0.3439 | 0.9734 | 1.57e-03
    200 | 0.5862 | 0.9102 | 9.57e-02
Main case: 100 kV/cm = 0.1 MV/cm
mean energy, N = 12, 24, 48: 0.34391, 0.34391, 0.34391 eV
optical emission 1.775e+13, absorption 2.370e+12 1/s
ladder flux sum: min 1.53755e+13, max 1.53755e+13 1/s
field power 9.7339e+11, optical loss 9.2253e+11, acoustic loss 5.086e+10 eV/s
Strong elastic test (acoustic x20, 200 kV/cm), two-term / trajectories:
  energy 0.2760 / 0.2756 +- 0.0009 eV
  velocity 0.3644 / 0.3608 +- 0.0014 1e7 cm/s
Main case, elastic acoustic, two-term / trajectories:
  energy 0.3529 / 0.3475 +- 0.0005 eV
  velocity 0.9484 / 0.9306 +- 0.0014 1e7 cm/s
  fraction above 0.8 eV 2.369e-02 / 2.744e-02
anisotropic mass, field along <111>, acoustic energy exchange held fixed: energy 0.3783 eV, velocity 1.0841 1e7 cm/s
lowest-cell occupation at 1e18 cm^-3: 0.0321 (zero field), 0.00056 (main)
impact ionization from the two-term tail (not an estimate for real silicon): mean rate 3.06e+03 1/s, power share 4.3e-09
collision broadening hbar x rate at mean energy = 19.3 meV
energy relaxation length = 30.4 nm
all good
```
